**Four Pockels coefficients of a 3m crystal, with a lithium niobate modulator**

The program tests that point group 3m leaves four free numbers, r13, r33, r22 and r51, in the Pockels tensor r_ijk, which gives the change of optical impermeability in a static field. Here z is the threefold axis and x is normal to a mirror. The program solves the invariance equations numerically and asserts 10 free coefficients for the mirror alone, 6 for the threefold axis alone, 4 for 3m, 3 for 6mm and none once inversion is added. It also asserts the character count, the helicity selection rule, the sign change on domain reversal and the matrix form, the last by averaging a random tensor over the group. For rough lithium niobate values it diagonalizes the impermeability for fields along x, y and z, and asserts agreement with the perturbative index formulas to one part in a thousand. The output shows a half-wave voltage of 5.58 V for a 5 µm gap and 5 mm length with full overlap of field and light, and 7.97 V at an overlap of 0.7. The sizes printed for heating, pyroelectric field, elastic response and breakdown are estimates from rough inputs, not tested results. The heating figure counts the index change but not thermal expansion, and the pyroelectric field is that of an open-circuit plate with its large faces normal to z. Each elastic figure is a single product of a photoelastic and a piezoelectric coefficient. The full elastic part is a sum over all strains and can differ widely from it: about 16 pm/V for r51 and 0.1 pm/V for r33.

## Verification by program

```python
"""
Result under test: in point group 3m (z = threefold axis, x normal to a mirror)
the Pockels tensor r_ijk = r_jik has exactly four free numbers, and its
6 x 3 Voigt matrix (pairs 11,22,33,23,13,12; no factors of two) is
    [0,-r22,r13] [0,r22,r13] [0,0,r33] [0,r51,0] [r51,0,0] [-r22,0,0].
The impermeability B (inverse relative permittivity at optical frequency)
changes by r_ijk E_k in a static field E. n_o, n_e: ordinary and extraordinary
refractive indices. Material inputs are rough typical lithium niobate values.
"""
import itertools
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
rng = np.random.default_rng(7)


def to_tensor(matrix):
    tensor = np.zeros((3, 3, 3))
    for row, (i, j) in enumerate(PAIRS):
        tensor[i, j] = tensor[j, i] = matrix[row]
    return tensor


def to_matrix(tensor):
    return np.array([tensor[i, j] for i, j in PAIRS])


def transform(tensor, g):
    """Apply the orthogonal matrix g to every index of a tensor."""
    for axis in range(tensor.ndim):
        tensor = np.moveaxis(np.tensordot(g, tensor, axes=(1, axis)), 0, axis)
    return tensor


def action(g):
    """18 x 18 matrix of g acting on the Voigt entries."""
    columns = [to_matrix(transform(to_tensor(unit.reshape(6, 3)), g)).ravel()
               for unit in np.eye(18)]
    return np.array(columns).T


def invariant_space(generators):
    """Orthonormal basis of all tensors left unchanged by the generators."""
    equations = np.vstack([action(g) - np.eye(18) for g in generators])
    _, singular, vh = np.linalg.svd(equations)
    assert not np.any((singular > 1e-10) & (singular < 1e-3))
    return vh[singular < 1e-10]


def rotation_z(degrees):
    c, s = np.cos(np.radians(degrees)), np.sin(np.radians(degrees))
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


def average(tensor, group):
    return sum(transform(tensor, g) for g in group) / len(group)


def predicted(r13, r33, r22, r51):
    return np.array([[0, -r22, r13], [0, r22, r13], [0, 0, r33],
                     [0, r51, 0], [r51, 0, 0], [-r22, 0, 0]])


def predicted_from(matrix):
    return predicted(matrix[0, 2], matrix[2, 2], matrix[1, 1], matrix[4, 0])


# Symmetry group generated by multiplication
mirror_x = np.diag([-1.0, 1.0, 1.0])
mirror_y = np.diag([1.0, -1.0, 1.0])
threefold = rotation_z(120)
group = [np.eye(3)]
for element in group:
    for generator in (mirror_x, threefold):
        product = generator @ element
        if not any(np.allclose(product, old) for old in group):
            group.append(product)
assert len(group) == 6

# Number of free coefficients from the invariance equations
cases = {"mirror alone": [mirror_x], "threefold axis alone": [threefold],
         "3m": [mirror_x, threefold],
         "6mm": [mirror_x, rotation_z(60)],
         "3m plus inversion": [mirror_x, threefold, -np.eye(3)]}
counts = {name: len(invariant_space(gens)) for name, gens in cases.items()}
assert list(counts.values()) == [10, 6, 4, 3, 0]
character_count = sum(np.trace(g) * (np.trace(g)**2 + np.trace(g @ g)) / 2
                      for g in group) / len(group)
assert abs(character_count - counts["3m"]) < 1e-12

# Mirror survivors and the vanishing of r22 in 6mm
mirror_basis = invariant_space([mirror_x]).reshape(-1, 6, 3)
mirror_allowed = np.max(np.abs(mirror_basis), axis=0) > 1e-10
names = [f"r{i+1}{k+1}" for i in range(6) for k in range(3)
         if mirror_allowed[i, k]]
assert set(names) == {"r12", "r13", "r22", "r23", "r32", "r33",
                      "r42", "r43", "r51", "r61"}
six_basis = invariant_space(cases["6mm"]).reshape(-1, 6, 3)
assert np.max(np.abs(six_basis[:, 1, 1])) < 1e-10

# The four-number form: necessary, then sufficient
for vector in invariant_space(cases["3m"]):
    matrix = vector.reshape(6, 3)
    assert np.allclose(matrix, predicted_from(matrix), atol=1e-10)
random_tensor = to_tensor(rng.normal(size=(6, 3)))
specimen = average(random_tensor, group)
specimen_matrix = to_matrix(specimen)
form_error = np.max(np.abs(specimen_matrix - predicted_from(specimen_matrix)))
assert form_error < 1e-12
free_choice = to_tensor(predicted(*rng.normal(size=4)))
for g in group:
    assert np.allclose(transform(free_choice, g), free_choice, atol=1e-12)

# Other placement of the mirror: r11 takes the place of r22
other = invariant_space([mirror_y, threefold]).reshape(-1, 6, 3)
assert len(other) == 4
assert np.max(np.abs(other[:, 1, 1])) < 1e-10
assert np.max(np.abs(other[:, 0, 0])) > 0.1

# Helicity selection rule for the threefold axis
helical = {1: np.array([1, 1j, 0]), -1: np.array([1, -1j, 0]),
           0: np.array([0, 0, 1])}


def component(tensor, a, b, c):
    return np.einsum("ijk,i,j,k", tensor, helical[a], helical[b], helical[c])


rotated_average = average(random_tensor, [rotation_z(a) for a in (0, 120, 240)])
forbidden, allowed = [], []
for triple in itertools.product((1, -1, 0), repeat=3):
    value = abs(component(rotated_average, *triple))
    (allowed if sum(triple) % 3 == 0 else forbidden).append(value)
assert max(forbidden) < 1e-12 and min(allowed) > 1e-3
r13s, r33s = specimen_matrix[0, 2], specimen_matrix[2, 2]
r22s, r51s = specimen_matrix[1, 1], specimen_matrix[4, 0]
ppp = component(specimen, 1, 1, 1)
pm3 = component(specimen, 1, -1, 0)
p3m = component(specimen, 1, 0, -1)
assert abs(ppp + 4j * r22s) < 1e-12
assert abs(pm3 - 2 * r13s) < 1e-12
assert abs(p3m - 2 * r51s) < 1e-12
assert abs(component(specimen, 0, 0, 0) - r33s) < 1e-12

# Domain reversal and the elastic contribution
half_turn_x = np.diag([1.0, -1.0, -1.0])
assert np.allclose(transform(free_choice, half_turn_x), -free_choice)
photoelastic = rng.normal(size=(3, 3, 3, 3))
photoelastic = photoelastic + photoelastic.transpose(1, 0, 2, 3)
photoelastic = photoelastic + photoelastic.transpose(0, 1, 3, 2)
piezo = to_tensor(rng.normal(size=(6, 3)))
elastic = to_matrix(np.einsum("ijkl,klm->ijm", average(photoelastic, group),
                              average(piezo, group)))
assert np.max(np.abs(elastic)) > 1e-3
assert np.allclose(elastic, predicted_from(elastic), atol=1e-12)

# Worked example: rough lithium niobate values and chosen device dimensions
n_o, n_e = 2.2, 2.1
r13, r33, r22, r51 = 10e-12, 30e-12, 5e-12, 30e-12      # m/V
wavelength, gap, length, voltage = 1550e-9, 5e-6, 5e-3, 5.0
field = voltage / gap
pockels = to_tensor(predicted(r13, r33, r22, r51))
B_o, B_e = 1 / n_o**2, 1 / n_e**2


def modes(field_vector, travel_axis):
    """Indices and polarizations of the two waves along a crystal axis."""
    B = np.diag([B_o, B_o, B_e]) + pockels @ np.asarray(field_vector)
    keep = [axis for axis in range(3) if axis != travel_axis]
    values, vectors = np.linalg.eigh(B[np.ix_(keep, keep)])
    return 1 / np.sqrt(values), vectors


def close(value, reference, tolerance=1e-3):
    # tolerance covers the next order in r*E, below 1e-3 for these inputs
    return abs(value / reference - 1) < tolerance


n_z, _ = modes([0, 0, field], 0)
dn_o, dn_e = n_z[0] - n_o, n_z[1] - n_e
dn_o_formula = -n_o**3 * r13 * field / 2
dn_e_formula = -n_e**3 * r33 * field / 2
assert close(dn_o, dn_o_formula) and close(dn_e, dn_e_formula)

n_y, _ = modes([0, field, 0], 2)
n_x, vectors_x = modes([field, 0, 0], 2)
split_y, split_x = n_y[0] - n_y[1], n_x[0] - n_x[1]
split_formula = n_o**3 * r22 * field
assert close(split_y, split_formula) and close(split_x, split_formula)
assert np.allclose(np.abs(vectors_x), np.sqrt(0.5), atol=1e-6)

_, vectors = modes([field, 0, 0], 1)
tilt = np.arctan(vectors[0, 1] / vectors[1, 1])
tilt_formula = r51 * field / (B_e - B_o)
assert close(tilt, tilt_formula)

n_cross, _ = modes([0, field, 0], 0)
dn_cross = n_cross[1] - n_e
dn_cross_formula = -n_e**3 * (r51 * field)**2 / (2 * (B_e - B_o))
assert close(dn_cross, dn_cross_formula)


def phase(volts):
    n_driven = modes([0, 0, volts / gap], 0)[0][1]
    return 2 * np.pi * length * (n_driven - n_e) / wavelength


v_pi = brentq(lambda volts: phase(volts) + np.pi, 0.1, 50)
v_pi_formula = wavelength * gap / (n_e**3 * r33 * length)
assert close(v_pi, v_pi_formula)

# Sizes of neglected effects, from rough typical material values
overlap = 0.7
thermo_optic = 4e-5           # 1/K, extraordinary index
pyroelectric = 8e-5           # C/(m^2 K), magnitude
permittivity = 30.0           # static, along z
polarization = 0.7            # C/m^2, spontaneous
coercive_field = 2e7          # V/m
photoelastic_size = 0.1
d33, d15 = 6e-12, 70e-12      # m/V
gas_minimum = 300.0           # V, minimum breakdown voltage of air
pyro_field = pyroelectric / (epsilon_0 * permittivity)
induced_polarization = epsilon_0 * (permittivity - 1) * field
# For B quadratic in total polarization, with polarization linear in field:
# quadratic part over linear part
quadratic_ratio = induced_polarization / (2 * polarization)
heating_for_pi = wavelength / (2 * length * thermo_optic)

to_MV_cm = 1e-8
for name, number in counts.items():
    print(f"free coefficients, {name}: {number}")
print(f"free coefficients of 3m from characters: {character_count:.6f}")
print("entries left by the mirror:", " ".join(names))
print("group average of a random tensor (dimensionless), rows 1 to 6:")
for row in specimen_matrix:
    print("  " + " ".join(f"{value + 0.0:9.5f}" for value in row))
print(f"largest departure from the four-number form: {form_error:.1e}")
print(f"largest helicity-forbidden component: {max(forbidden):.1e}")
print(f"smallest helicity-allowed component: {min(allowed):.4f}")
print(f"input indices n_o, n_e (rough): {n_o}, {n_e}")
print("input r13, r33, r22, r51 (rough): "
      + ", ".join(f"{r*1e12:.0f}" for r in (r13, r33, r22, r51)) + " pm/V")
print(f"wavelength: {wavelength*1e9:.0f} nm")
print(f"electrode gap: {gap*1e6:.1f} um; length: {length*1e3:.1f} mm")
print(f"drive: {voltage:.1f} V; field: {field*to_MV_cm:.4f} MV/cm")
print(f"E along z, change of n_o: {dn_o:.4e}; formula {dn_o_formula:.4e}")
print(f"E along z, change of n_e: {dn_e:.4e}; formula {dn_e_formula:.4e}")
print(f"light along z, E along y, index splitting: {split_y:.4e}")
print(f"light along z, E along x, index splitting: {split_x:.4e}")
print(f"index splitting from formula: {split_formula:.4e}")
print(f"E along x, axis tilt: {tilt*1e3:.4f} mrad; "
      f"formula {tilt_formula*1e3:.4f} mrad")
print(f"E along y, change of n_e: {dn_cross:.4e}; "
      f"formula {dn_cross_formula:.4e}")
print(f"phase at the drive voltage: {phase(voltage):.4f} rad")
print(f"half-wave voltage, root: {v_pi:.4f} V; formula {v_pi_formula:.4f} V")
print(f"half-wave voltage at overlap {overlap}: {v_pi/overlap:.2f} V")
print(f"thermal index change per K (rough): {thermo_optic:.1e}")
print(f"thermal / electro-optic change for 1 K: {thermo_optic/abs(dn_e):.2f}")
print(f"uniform heating for a pi phase: {heating_for_pi:.1f} K")
print(f"open-circuit pyroelectric field for 1 K: "
      f"{pyro_field*to_MV_cm:.4f} MV/cm")
print(f"pyroelectric / drive field for 1 K: {pyro_field/field:.2f}")
print(f"quadratic / linear response: {quadratic_ratio:.1e}")
print(f"one elastic term of r33, size: {photoelastic_size*d33*1e12:.1f} pm/V")
print(f"one elastic term of r51, size: {photoelastic_size*d15*1e12:.1f} pm/V")
print(f"coercive field (rough): {coercive_field*to_MV_cm:.2f} MV/cm")
print(f"drive / coercive field: {field/coercive_field:.3f}")
print(f"drive / minimum air breakdown voltage: {voltage/gas_minimum:.3f}")
print("all good")
```

Running it gives:

```
free coefficients, mirror alone: 10
free coefficients, threefold axis alone: 6
free coefficients, 3m: 4
free coefficients, 6mm: 3
free coefficients, 3m plus inversion: 0
free coefficients of 3m from characters: 4.000000
entries left by the mirror: r12 r13 r22 r23 r32 r33 r42 r43 r51 r61
group average of a random tensor (dimensionless), rows 1 to 6:
    0.00000   0.53601  -0.63289
   -0.00000  -0.53601  -0.63289
   -0.00000   0.00000  -0.49221
   -0.00000   0.29763   0.00000
    0.29763  -0.00000  -0.00000
    0.53601  -0.00000  -0.00000
largest departure from the four-number form: 2.6e-16
largest helicity-forbidden component: 4.9e-16
smallest helicity-allowed component: 0.4922
input indices n_o, n_e (rough): 2.2, 2.1
input r13, r33, r22, r51 (rough): 10, 30, 5, 30 pm/V
wavelength: 1550 nm
electrode gap: 5.0 um; length: 5.0 mm
drive: 5.0 V; field: 0.0100 MV/cm
E along z, change of n_o: -5.3238e-05; formula -5.3240e-05
E along z, change of n_e: -1.3890e-04; formula -1.3891e-04
light along z, E along y, index splitting: 5.3240e-05
light along z, E along x, index splitting: 5.3240e-05
index splitting from formula: 5.3240e-05
E along x, axis tilt: 1.4891 mrad; formula 1.4891 mrad
E along y, change of n_e: -2.0692e-07; formula -2.0686e-07
phase at the drive voltage: -2.8153 rad
half-wave voltage, root: 5.5796 V; formula 5.5790 V
half-wave voltage at overlap 0.7: 7.97 V
thermal index change per K (rough): 4.0e-05
thermal / electro-optic change for 1 K: 0.29
uniform heating for a pi phase: 3.9 K
open-circuit pyroelectric field for 1 K: 0.0030 MV/cm
pyroelectric / drive field for 1 K: 0.30
quadratic / linear response: 1.8e-04
one elastic term of r33, size: 0.6 pm/V
one elastic term of r51, size: 7.0 pm/V
coercive field (rough): 0.20 MV/cm
drive / coercive field: 0.050
drive / minimum air breakdown voltage: 0.017
all good
```
